# Why Alumina Interruptions Can Keep a Thick Hafnia Film Polar: verification in Python

```python
"""
Result under test: alumina interruptions can make the polar phase the lowest
one in a thick columnar hafnia film, because short slabs have more face area
and, if column width grows with slab height, more column-boundary area.
  g_o - g_m = F - 2*G_f/h - 2*G_b/d
h: slab height, d: column width across flats, F: bulk free energy density of
the polar phase o minus that of monoclinic m, G_f and G_b: energy advantage of
o over m per area of face and of column boundary. A third phase, tetragonal t,
limits how thin the slabs may be. Energies are in eV, lengths in nm.
All material parameters are round model values.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import Voronoi

PHASES = ["m", "o", "t"]
J_M2 = 1e-18 / const.e                 # one J/m2 expressed in eV/nm2

# ---------------- model parameters ----------------
film = 40.0                            # total hafnia thickness, nm
fu_volume = 0.034                      # volume per formula unit, nm3
bulk_mev = np.array([0.0, 30.0, 50.0]) # at anneal, meV per formula unit
gamma_j = np.array([1.50, 1.00, 0.85]) # faces and boundaries, J/m2
width0, slope = 5.0, 0.5               # column width = width0 + slope*h
anneal_T, room_T = 800.0, 300.0        # K
entropy_gap = 0.02                     # s_o - s_m, meV/K per formula unit

bulk = bulk_mev * 1e-3 / fu_volume
gamma = gamma_j * J_M2


def width(h):
    return width0 + slope * h


def periodic_cells(points, box):
    """Areas and perimeters of the Voronoi cells of a periodic point set."""
    shifts = [(0, 0)] + [(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1)
                         if (i, j) != (0, 0)]
    copies = np.vstack([points + np.array(s) * box for s in shifts])
    vor = Voronoi(copies)
    areas, perimeters = [], []
    for n in range(len(points)):
        corners = vor.vertices[vor.regions[vor.point_region[n]]]
        rel = corners - corners.mean(axis=0)
        rel = rel[np.argsort(np.arctan2(rel[:, 1], rel[:, 0]))]
        nxt = np.roll(rel, -1, axis=0)
        areas.append(0.5 * abs(np.sum(rel[:, 0] * nxt[:, 1]
                                      - rel[:, 1] * nxt[:, 0])))
        perimeters.append(np.linalg.norm(nxt - rel, axis=1).sum())
    return np.array(areas), np.array(perimeters)


# Regular columns of unit width, and random columns of equal mean area
rows = 6
lattice = np.array([[i + 0.5 * (j % 2), j * math.sqrt(3) / 2]
                    for j in range(rows) for i in range(rows)])
hex_box = np.array([rows, rows * math.sqrt(3) / 2])
hex_area, hex_perim = periodic_cells(lattice, hex_box)
rng = np.random.default_rng(4)
count = 2000
side = math.sqrt(count * math.sqrt(3) / 2)
rand_area, rand_perim = periodic_cells(rng.random((count, 2)) * side,
                                       np.array([side, side]))
assert abs(hex_area.sum() - hex_box.prod()) < 1e-8
assert abs(rand_area.sum() - side**2) < 1e-6 * side**2
hex_boundary = 0.5 * hex_perim.sum() / hex_area.sum()
rand_boundary = 0.5 * rand_perim.sum() / rand_area.sum()
assert abs(hex_boundary - 2.0) < 1e-8
assert rand_boundary > hex_boundary


def slab_energy(h, d, bulk_e=bulk, bottom=gamma, top=gamma, wall=gamma):
    """Energy density of each phase, summed over explicit columns."""
    footprint = hex_area * d**2
    sides = hex_perim * d * h
    total = (bulk_e * np.sum(footprint * h)
             + (bottom + top) * np.sum(footprint)
             + wall * 0.5 * np.sum(sides))
    return total / np.sum(footprint * h)


def winner(energy):
    return PHASES[int(np.argmin(energy))]


def critical_height(gap, adv_face, adv_wall):
    """Positive root of the quadratic for equal energy of two phases."""
    a = gap * slope
    b = gap * width0 - 2 * adv_face * slope - 2 * adv_wall
    c = -2 * adv_face * width0
    return (-b + math.sqrt(b * b - 4 * a * c)) / (2 * a)


F = bulk[1] - bulk[0]
G = gamma[0] - gamma[1]
h_max = critical_height(F, G, G)
h_min = critical_height(bulk[2] - bulk[1], gamma[1] - gamma[2],
                        gamma[1] - gamma[2])


def crossing(first, second, wall=gamma):
    def difference(h):
        e = slab_energy(h, width(h), wall=wall)
        return e[first] - e[second]
    return brentq(difference, 0.5, 500.0)


assert abs(crossing(1, 0) - h_max) < 1e-6
assert abs(crossing(2, 1) - h_min) < 1e-6
weak_wall = 0.6 * gamma                # unequal face and wall advantages
assert abs(crossing(1, 0, weak_wall) - critical_height(F, G, 0.6*G)) < 1e-6

# Number of slabs: formula window against explicit enumeration
n_low, n_high = math.ceil(film / h_max), math.floor(film / h_min)
table = []
for n in range(1, 9):
    h = film / n
    e = slab_energy(h, width(h))
    table.append((n, h, width(h), (e[1] - e[0]) * fu_volume * 1e3, winner(e)))
polar_counts = [row[0] for row in table if row[4] == "o"]
assert polar_counts == list(range(n_low, n_high + 1))
assert table[0][4] == "m" and table[-1][4] == "t"

# Separate the two ways in which interruption restores area
h = film / n_low
d_thick, d_slab = width(film), width(h)
area_thick = 2 / film + 2 / d_thick
area_slab = 2 / h + 2 / d_slab
gain_face = 2 / h - 2 / film
gain_width = 2 / d_slab - 2 / d_thick
area_needed = F / G
neutral = np.full(3, gamma[0])         # alumina face with no preference
only_faces = winner(slab_energy(h, d_thick))
only_width_inner = winner(slab_energy(h, d_slab, bottom=neutral, top=neutral))
only_width_outer = winner(slab_energy(h, d_slab, top=neutral))
assert winner(slab_energy(h, d_slab)) == "o"
assert only_faces == only_width_inner == only_width_outer == "m"

# Width below which the polar phase needs no interruption at all
d_critical = 2 * G / F
assert winner(slab_energy(1e6, 0.99 * d_critical)) == "o"
assert winner(slab_energy(1e6, 1.01 * d_critical)) == "m"

# Least preference of alumina faces for o over m in an inner slab
adv_min = 0.5 * h * (F - 2 * G / d_slab)
for factor, expected in ((1.01, "o"), (0.99, "m")):
    face = np.array([gamma[0], gamma[0] - factor * adv_min, gamma[0]])
    assert winner(slab_energy(h, d_slab, bottom=face, top=face)) == expected


# Spread of column sizes: every random column takes its own lowest phase
def polar_share(h, d):
    wall_density = 0.5 * rand_perim / rand_area / d
    e = bulk + 2 * gamma / h + wall_density[:, None] * gamma
    return rand_area[np.argmin(e, axis=1) == 1].sum() / rand_area.sum()


share_thick, share_slab = polar_share(film, d_thick), polar_share(h, d_slab)
assert share_slab > 0.5 > share_thick

# ---------------- neglected effects ----------------
# Cooling: the bulk penalty of o grows as its entropy advantage counts less
gap_room = bulk_mev[1] + entropy_gap * (anneal_T - room_T)
h_room = critical_height(gap_room * 1e-3 / fu_volume, G, G)


# Columns that widen upwards inside a slab instead of having uniform width
def tapered_area(height):
    return 2/height + quad(lambda z: 2/width(z), 0, height)[0] / height


h_taper = brentq(lambda x: tapered_area(x) - area_needed, 2.0, 300.0)
assert h_taper < film

# Film stress acting on a difference of in-plane area between phases
stress_gpa, area_strain = 1.0, 0.02
stress_mev = stress_gpa*1e9*area_strain*fu_volume*1e-27/const.e*1e3

# Aluminium content if all interlayers dissolved in the hafnia
layer = 1.0                            # one alumina layer, nm
n_layers = n_low - 1
alumina_density, alumina_molar = 3.0, 101.96       # g/cm3, g/mol
al_per_nm3 = 2 * alumina_density / alumina_molar * const.N_A * 1e-21
al_amount = al_per_nm3 * n_layers * layer
al_percent = 100 * al_amount / (al_amount + film / fu_volume)

# Short-circuited capacitor with uniform polarization in every slab
pol_uc, eps_h, eps_a = 20.0, 30.0, 9.0
coercive, breakdown = 1.0, 10.0        # rough values, MV/cm
pol = pol_uc * 1e-2                    # C/m2
alumina = n_layers * layer
denominator = const.epsilon_0 * (eps_h * alumina + eps_a * film)
field_h = -pol * alumina / denominator * 1e-8      # MV/cm
field_a = pol * film / denominator * 1e-8
thick, eps, pols = [], [], []
for index in range(2 * n_low - 1):
    is_hafnia = index % 2 == 0
    thick.append(h if is_hafnia else layer)
    eps.append(eps_h if is_hafnia else eps_a)
    pols.append(pol if is_hafnia else 0.0)
size = len(thick)
matrix, rhs = np.zeros((size, size)), np.zeros(size)
for i in range(size - 1):              # equal displacement across interfaces
    matrix[i, i], matrix[i, i + 1] = eps[i], -eps[i + 1]
    rhs[i] = (pols[i + 1] - pols[i]) / const.epsilon_0 * 1e-8
matrix[-1] = thick                     # zero total voltage
fields = np.linalg.solve(matrix, rhs)
assert np.allclose(fields[0::2], field_h, rtol=1e-9)
assert np.allclose(fields[1::2], field_a, rtol=1e-9)
compensated = max(0.0, 1 - breakdown / field_a)

# WKB transmission of one alumina layer at its breakdown field
barrier, mass_ratio = 3.0, 0.3         # eV, electron masses


def decay(x):
    height_ev = max(barrier - breakdown * 0.1 * x, 0.0)
    return math.sqrt(2*mass_ratio*const.m_e*height_ev*const.e)/const.hbar*1e-9


transmission = math.exp(-2 * quad(decay, 0, layer)[0])

# ---------------- printed results ----------------
print(f"Hafnia thickness: {film:.0f} nm; formula unit: {fu_volume} nm3")
print("Bulk free energy m, o, t (meV/f.u.):", *bulk_mev)
print("Face and boundary energy m, o, t (J/m2):", *gamma_j)
print(f"Column width law: {width0} nm + {slope} * height")
print(f"Anneal temperature: {anneal_T:.0f} K")
print(f"Boundary area/volume times width, hexagons: {hex_boundary:.4f}")
print(f"Same, random columns: {rand_boundary:.4f}")
print(f"Interface area per volume needed by o: {area_needed:.4f} 1/nm")
print(f"Largest slab height for o over m: {h_max:.2f} nm")
print(f"Smallest slab height for o over t: {h_min:.2f} nm")
print(f"Slab numbers giving o: {n_low} to {n_high}")
print("slabs, height nm, width nm, g_o-g_m meV/f.u., lowest phase")
for n, hh, dd, diff, name in table:
    print(f"  {n}  {hh:6.2f}  {dd:6.2f}  {diff:+7.2f}  {name}")
print(f"Area per volume, uninterrupted: {area_thick:.4f} 1/nm")
print(f"Area per volume, {n_low} slabs: {area_slab:.4f} 1/nm")
print(f"Gain from faces: {gain_face:.4f} 1/nm")
print(f"Gain from narrower columns: {gain_width:.4f} 1/nm")
print(f"{n_low} slabs, thick-film width kept: phase {only_faces}")
print(f"{n_low} slabs, neutral alumina, inner slab: {only_width_inner}")
print(f"{n_low} slabs, neutral alumina, outer slab: {only_width_outer}")
print(f"Width needing no interruption: below {d_critical:.2f} nm")
print(f"Least alumina face advantage, inner slab: {adv_min/J_M2:.3f} J/m2")
print(f"Polar area share, random columns, 1 slab: {100*share_thick:.1f} %")
print(f"Polar area share, {n_low} slabs: {100*share_slab:.1f} %")
print(f"Entropy gap o-m: {entropy_gap} meV/K per f.u.")
print(f"Bulk gap o-m at {room_T:.0f} K: {gap_room:.1f} meV/f.u.")
print(f"Largest height at {room_T:.0f} K: {h_room:.2f} nm")
print(f"Slabs needed at {room_T:.0f} K: {math.ceil(film/h_room)}")
print(f"Largest height, upward-widening columns: {h_taper:.2f} nm")
print(f"Stress {stress_gpa} GPa, area strain {100*area_strain:.0f} %:",
      f"{stress_mev:.2f} meV/f.u.")
print(f"Alumina: {n_layers} layers of {layer} nm, {alumina_density} g/cm3")
print(f"Al share of cations if dissolved: {al_percent:.2f} %")
print(f"Polarization: {pol_uc} uC/cm2")
print(f"Permittivity hafnia, alumina: {eps_h}, {eps_a}")
print(f"Depolarizing field in hafnia: {field_h:.2f} MV/cm")
print(f"Rough coercive field: {coercive} MV/cm")
print(f"Field in alumina, no trapped charge: {field_a:.1f} MV/cm")
print(f"Rough alumina breakdown field: {breakdown} MV/cm")
print(f"Compensated share to reach breakdown: {100*compensated:.1f} %")
print(f"Tunnel barrier, mass: {barrier} eV, {mass_ratio} m_e")
print(f"WKB transmission at breakdown field: {transmission:.2e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Hafnia thickness: 40 nm; formula unit: 0.034 nm3
Bulk free energy m, o, t (meV/f.u.): 0.0 30.0 50.0
Face and boundary energy m, o, t (J/m2): 1.5 1.0 0.85
Column width law: 5.0 nm + 0.5 * height
Anneal temperature: 800 K
Boundary area/volume times width, hexagons: 2.0000
Same, random columns: 2.1530
Interface area per volume needed by o: 0.2827 1/nm
Largest slab height for o over m: 15.72 nm
Smallest slab height for o over t: 5.42 nm
Slab numbers giving o: 3 to 7
slabs, height nm, width nm, g_o-g_m meV/f.u., lowest phase
  1   40.00   25.00   +16.21  m
  2   20.00   15.00    +5.24  m
  3   13.33   11.67    -4.11  o
  4   10.00   10.00   -12.44  o
  5    8.00    9.00   -20.11  o
  6    6.67    8.33   -27.30  o
  7    5.71    7.86   -34.15  o
  8    5.00    7.50   -40.74  t
Area per volume, uninterrupted: 0.1300 1/nm
Area per volume, 3 slabs: 0.3214 1/nm
Gain from faces: 0.1000 1/nm
Gain from narrower columns: 0.0914 1/nm
3 slabs, thick-film width kept: phase m
3 slabs, neutral alumina, inner slab: m
3 slabs, neutral alumina, outer slab: m
Width needing no interruption: below 7.07 nm
Least alumina face advantage, inner slab: 0.371 J/m2
Polar area share, random columns, 1 slab: 0.2 %
Polar area share, 3 slabs: 85.0 %
Entropy gap o-m: 0.02 meV/K per f.u.
Bulk gap o-m at 300 K: 40.0 meV/f.u.
Largest height at 300 K: 10.82 nm
Slabs needed at 300 K: 4
Largest height, upward-widening columns: 24.66 nm
Stress 1.0 GPa, area strain 2 %: 4.24 meV/f.u.
Alumina: 2 layers of 1.0 nm, 3.0 g/cm3
Al share of cations if dissolved: 5.68 %
Polarization: 20.0 uC/cm2
Permittivity hafnia, alumina: 30.0, 9.0
Depolarizing field in hafnia: -1.08 MV/cm
Rough coercive field: 1.0 MV/cm
Field in alumina, no trapped charge: 21.5 MV/cm
Rough alumina breakdown field: 10.0 MV/cm
Compensated share to reach breakdown: 53.5 %
Tunnel barrier, mass: 3.0 eV, 0.3 m_e
WKB transmission at breakdown field: 1.42e-04
ALL CHECKS PASSED
```
